# Weak Localization and a Tenfold Longer Dephasing Time in a Metal Film: a program that tests the result

```python
"""Weak localization in a metal film: result under test.

When the dephasing time tau_phi grows from t1 to t2, the sheet resistance R
rises by  dR/R = R * ln(t2/t1) / (2 pi^2),  with R in atomic units (hbar/e^2).
For R = 10 ohm per square and t2/t1 = 10 this is about 0.028 percent.
Conditions: thickness << sqrt(D tau_phi) << width, no magnetic field,
weak spin-orbit scattering, fixed temperature, good metal,
negligible superconducting fluctuations.
D: diffusion constant; tau: elastic time; tau_s: triplet spin relaxation time.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

rng = np.random.default_rng(12345)


def backscatter_ratio(phase_spread, samples=40, size=16, disorder=3.5):
    """Probability k -> -k over that of k -> other states of equal energy."""
    site = np.arange(size**2).reshape(size, size)
    x, y = np.divmod(np.arange(size**2), size)
    waves = np.exp(-2j*np.pi*(np.outer(x, x) + np.outer(y, y))/size)/size
    start, back, others = [], [], []

    def label(a, b):
        return (a % size)*size + b % size

    for a in range(1, size//2):
        for b in range(-size//2 + 1, size//2):
            energy = -2*(np.cos(2*np.pi*a/size) + np.cos(2*np.pi*b/size))
            if b == 0 or abs(b) == a or not 0.8 < abs(energy) < 3:
                continue
            start.append(label(a, b))
            back.append(label(-a, -b))
            others.append([label(-a, b), label(a, -b), label(b, a),
                           label(-b, -a), label(b, -a), label(-b, a)])
    start, back, others = map(np.array, (start, back, others))
    sum_back = sum_other = 0.0
    for _ in range(samples):
        h = np.zeros((size**2, size**2), complex)
        for axis in (0, 1):
            neighbour = np.roll(site, -1, axis).ravel()
            theta = phase_spread*rng.uniform(-1, 1, size**2)
            h[site.ravel(), neighbour] = -np.exp(1j*theta)
        h = h + h.conj().T
        h[site.ravel(), site.ravel()] = disorder*rng.uniform(-.5, .5, size**2)
        levels, vectors = np.linalg.eigh(h)
        amp = waves @ vectors
        for time in (12., 16., 20., 24.):
            prob = abs((amp*np.exp(-1j*levels*time)) @ amp.conj().T)**2
            sum_back += prob[back, start].mean()
            sum_other += prob[others, start[:, None]].mean()
    return sum_back/sum_other


# Time-reversed paths double the backscattering; random phases undo this.
ratio_symmetric = backscatter_ratio(0.0)
ratio_broken = backscatter_ratio(1.0)
# Tolerances allow for speckle noise of a finite ensemble and lattice.
assert abs(ratio_symmetric - 2) < 0.25, ratio_symmetric
assert abs(ratio_broken - 1) < 0.20, ratio_broken

# Green-function sums for a parabolic band, Fermi velocity 1, E_F*tau = 200.
ef, tau_test = 0.5, 400.0
u_max = np.arctan(2*tau_test*ef)
u, wu = np.polynomial.legendre.leggauss(800)
u, wu = u*u_max, wu*u_max
xi = np.tan(u)/(2*tau_test)
k = np.sqrt(2*np.maximum(xi + ef, 0))
measure = wu/np.cos(u)**2/(2*tau_test)*k/(2*np.pi**2)
cosine, wc = np.polynomial.legendre.leggauss(20)
green_r = 1/(-xi + 0.5j/tau_test)


def pair_sum(q):
    xi_q = xi[:, None] - q*k[:, None]*cosine + q*q/2
    green_a = 1/(-xi_q - 0.5j/tau_test)
    return np.sum(measure*green_r*(green_a @ wc)/2).real


q_test = 0.05/tau_test
bubble = pair_sum(0.0)
pair_loss = 1 - pair_sum(q_test)/bubble
loss_ratio = pair_loss/(q_test**2*tau_test**2/3)
drude = np.sum(measure*k**2/3*abs(green_r)**2)/np.pi
density = (2*ef)**1.5/(3*np.pi**2)
vertex = np.sum(measure*k**2/3*abs(green_r)**4)
dos = np.sqrt(2*ef)/(2*np.pi**2)
prefactor = vertex/bubble/(pair_loss/q_test**2)/np.pi
# Relative corrections should be at most of order 1/(E_F tau) = 0.005.
assert abs(loss_ratio - 1) < 0.01, loss_ratio
assert abs(drude/(density*tau_test) - 1) < 0.02
assert abs(vertex/(dos*4*np.pi*tau_test**3/3) - 1) < 0.01
assert abs(prefactor/(2/np.pi) - 1) < 0.015, prefactor

# Exact return probabilities of a square-lattice walk (D = 1/4 per step).
half = np.arange(1, 1500001, dtype=float)
p_return = np.exp(2*(gammaln(2*half + 1) - 2*gammaln(half + 1)
                     - 2*half*np.log(2)))
n1, n2, n_spin = 1e4, 1e5, 1e4
memory_gain = np.exp(-2*half/n2) - np.exp(-2*half/n1)
walk_step = -np.sum(p_return*memory_gain)/(2*np.pi)
formula_step = -np.log(n2/n1)/(2*np.pi**2)
assert abs(walk_step/formula_step - 1) < 2e-3


def spin_log(t1, t2, t_spin):
    """Effective logarithm with triplet spin relaxation time t_spin."""
    triplet = np.log((1/t1 + 1/t_spin)/(1/t2 + 1/t_spin))
    return 1.5*triplet - 0.5*np.log(t2/t1)


spin_weight = 1.5*np.exp(-2*half/n_spin) - 0.5
walk_spin = np.pi*np.sum(p_return*memory_gain*spin_weight)
assert abs(walk_spin - spin_log(n1, n2, n_spin)) < 3e-3

# Spin factor of a path and its reverse from explicit random rotations.
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
walkers, angle = 20000, 0.3
forward = np.tile(np.eye(2, dtype=complex), (walkers, 1, 1))
reverse = forward.copy()
spin_factor = {}
for step in range(1, 201):
    axis = rng.normal(size=(walkers, 3))
    axis /= np.linalg.norm(axis, axis=1)[:, None]
    turn = (np.cos(angle/2)*np.eye(2)
            - 1j*np.sin(angle/2)*np.tensordot(axis, pauli, axes=1))
    forward = turn @ forward
    reverse = reverse @ turn.conj().transpose(0, 2, 1)
    if step in (40, 200):
        overlap = np.sum(reverse.conj()*forward, axis=(1, 2)).real/2
        spin_factor[step] = overlap.mean()
        expected = 1.5*((1 + 2*np.cos(angle))/3)**step - 0.5
        assert abs(spin_factor[step] - expected) < 0.025

# Worked example: round, rough parameters of a thin metal film at 4 K.
# Spin-orbit scattering is taken as weak, which fails for copper.
sheet, thick, width, fermi_ev = 10.0, 10e-9, 100e-6, 7.0
temp, t1, t2 = 4.0, 10e-12, 100e-12
r_atomic = sheet*const.e**2/const.hbar
v_f = np.sqrt(2*fermi_ev*const.e/const.m_e)
n_e = (const.m_e*v_f/const.hbar)**3/(3*np.pi**2)
rho = sheet*thick
tau = const.m_e/(n_e*const.e**2*rho)
diff = v_f**2*tau/3
l1, l2 = np.sqrt(diff*t1), np.sqrt(diff*t2)
step_au = np.log(t2/t1)/(2*np.pi**2)
change = r_atomic*step_au
exact_change = 1/(1 - change) - 1
walk_change = -r_atomic*walk_step
assert round(100*walk_change, 3) == 0.028
assert abs(exact_change/change - 1) < 1e-3


def thickness_log(d):
    """Logarithm for a film of thickness d with reflecting surfaces."""
    x1, x2 = d/l1, d/l2
    return np.log(x1*np.sinh(x1)/(x2*np.sinh(x2)))


# Sum over standing waves across a thick film against the closed form.
modes = np.arange(1, 200001)
d_test = 300e-9
mode_log = np.log(t2/t1) + np.sum(
    np.log1p((d_test/(np.pi*modes*l1))**2)
    - np.log1p((d_test/(np.pi*modes*l2))**2))
assert abs(mode_log - thickness_log(d_test)) < 1e-4


def strip_step(w):
    """Size of the conductance step of a long strip, from lateral modes."""
    m = np.arange(0, 200001)
    wave2 = (m*np.pi/w)**2
    return np.sum(1/np.sqrt(1/l2**2 + wave2)
                  - 1/np.sqrt(1/l1**2 + wave2))/(np.pi*w)


line = 50e-9
assert abs(strip_step(line)/((l2 - l1)/(np.pi*line)) - 1) < 0.01
assert abs(strip_step(width)/step_au - 1) < 0.01

# Standard estimates that mark the limits of the model.
b_scale = const.hbar/(2*const.e*l2**2)
ee_rate = (const.k*temp/const.hbar*r_atomic/(2*np.pi)
           * np.log(np.pi/r_atomic))
interaction = r_atomic*np.log(10)/(2*np.pi**2)
rho_ph300, debye = 2e-8, 350.0


def bloch(t):
    def integrand(z):
        return z**5*np.exp(-z)/(-np.expm1(-z))**2 if z > 0 else 0.0
    return t**5*quad(integrand, 0, min(debye/t, 100.0))[0]


def phonon_part(t):
    return rho_ph300/rho*bloch(t)/bloch(300.0)


t_equal = brentq(lambda t: phonon_part(t) - change, 4, 100)
tau_ph = const.m_e/(n_e*const.e**2*rho_ph300)
l_room = np.sqrt(v_f**2/3/(1/tau + 1/tau_ph)*tau_ph)

print("TESTS")
print(f"backscattering ratio, time-reversal symmetric: {ratio_symmetric:.2f}")
print(f"backscattering ratio, random magnetic phases: {ratio_broken:.2f}")
print(f"pair loss / (D Q^2 tau), Green functions: {loss_ratio:.4f}")
print(f"Kubo prefactor, Green functions: {prefactor:.4f}")
print(f"Kubo prefactor, formula 2/pi: {2/np.pi:.4f}")
print(f"conductance step, lattice walk: {walk_step:.5f} a.u.")
print(f"conductance step, formula: {formula_step:.5f} a.u.")
print(f"spin factor after 40 rotations: {spin_factor[40]:.3f}")
print(f"spin factor after 200 rotations: {spin_factor[200]:.3f}")
print("INPUTS")
print(f"sheet resistance: {sheet:.0f} ohm per square")
print(f"thickness: {thick*1e9:.0f} nm")
print(f"width: {width*1e6:.0f} um")
print(f"Fermi energy: {fermi_ev:.0f} eV")
print(f"temperature: {temp:.0f} K")
print(f"dephasing time before: {t1*1e12:.0f} ps")
print(f"dephasing time after: {t2*1e12:.0f} ps")
print("RESULTS")
print(f"sheet resistance in atomic units: {r_atomic:.6f}")
print(f"atomic unit of resistance: {const.hbar/const.e**2:.1f} ohm")
print(f"ln(10): {np.log(10):.4f}")
print(f"resistivity: {rho*1e8:.1f} microohm cm")
print(f"elastic time: {tau*1e15:.2f} fs")
print(f"mean free path: {v_f*tau*1e9:.1f} nm")
print(f"E_F tau / hbar: {fermi_ev*const.e*tau/const.hbar:.1f}")
print(f"dephasing length before: {l1*1e9:.0f} nm")
print(f"dephasing length after: {l2*1e9:.0f} nm")
print(f"resistance rise: {100*change:.4f} percent")
print(f"resistance rise: {1e3*sheet*change:.2f} milliohm per square")
print(f"resistance rise from lattice walk: {100*walk_change:.4f} percent")
print("LIMITS")
thick_error = thickness_log(thick)/np.log(t2/t1) - 1
print(f"finite thickness alters rise by roughly: {100*thick_error:.3f} percent")
width_error = strip_step(width)/step_au - 1
print(f"long film: finite width alters rise by: {100*width_error:.2f} percent")
line_change = 100*r_atomic*strip_step(line)
print(f"rise in a {line*1e9:.0f} nm wide line: {line_change:.2f} percent")
for t_spin in (1000e-12, 100e-12, 10e-12, 1e-12):
    value = 100*r_atomic*spin_log(t1, t2, t_spin)/(2*np.pi**2)
    print(f"change for tau_s = {t_spin*1e12:.0f} ps: {value:+.4f} percent")
strong = -50*change
print(f"change, strong spin-orbit limit: {strong:+.4f} percent")
print(f"perpendicular field, unit phase at longer length: {b_scale*1e3:.2f} mT")
print(f"interaction part if cooled tenfold: {100*interaction:.4f} percent")
print(f"electron-electron ceiling on tau_phi, film: {1e12/ee_rate:.0f} ps")
print(f"assumed phonon resistivity at 300 K: {rho_ph300*1e8:.0f} microohm cm")
print(f"assumed Debye temperature: {debye:.0f} K")
share = 100*phonon_part(temp)
print(f"phonon share of resistance at {temp:.0f} K: {share:.1e} percent")
print(f"phonon share equals the rise at: {t_equal:.0f} K")
print(f"dephasing length at 300 K, estimate: {l_room*1e9:.1f} nm")
print("no test failed")
```

Printed output:

```
TESTS
backscattering ratio, time-reversal symmetric: 1.90
backscattering ratio, random magnetic phases: 0.99
pair loss / (D Q^2 tau), Green functions: 1.0003
Kubo prefactor, Green functions: 0.6376
Kubo prefactor, formula 2/pi: 0.6366
conductance step, lattice walk: -0.11663 a.u.
conductance step, formula: -0.11665 a.u.
spin factor after 40 rotations: -0.056
spin factor after 200 rotations: -0.493
INPUTS
sheet resistance: 10 ohm per square
thickness: 10 nm
width: 100 um
Fermi energy: 7 eV
temperature: 4 K
dephasing time before: 10 ps
dephasing time after: 100 ps
RESULTS
sheet resistance in atomic units: 0.002434
atomic unit of resistance: 4108.2 ohm
ln(10): 2.3026
resistivity: 10.0 microohm cm
elastic time: 4.22 fs
mean free path: 6.6 nm
E_F tau / hbar: 44.9
dephasing length before: 186 nm
dephasing length after: 588 nm
resistance rise: 0.0284 percent
resistance rise: 2.84 milliohm per square
resistance rise from lattice walk: 0.0284 percent
LIMITS
finite thickness alters rise by roughly: 0.019 percent
long film: finite width alters rise by: 0.55 percent
rise in a 50 nm wide line: 0.62 percent
change for tau_s = 1000 ps: +0.0268 percent
change for tau_s = 100 ps: +0.0173 percent
change for tau_s = 10 ps: -0.0031 percent
change for tau_s = 1 ps: -0.0126 percent
change, strong spin-orbit limit: -0.0142 percent
perpendicular field, unit phase at longer length: 0.95 mT
interaction part if cooled tenfold: 0.0284 percent
electron-electron ceiling on tau_phi, film: 688 ps
assumed phonon resistivity at 300 K: 2 microohm cm
assumed Debye temperature: 350 K
phonon share of resistance at 4 K: 2.4e-06 percent
phonon share equals the rise at: 26 K
dephasing length at 300 K, estimate: 7.8 nm
no test failed
```
